# First half: the integral and its value for hydrogenic s states

## 1. The situation

A nucleus with a spin carries a small magnetic moment. An s electron reaches the nucleus, feels the field of this moment, and its level splits according to the relative orientation of the two angular momenta. In Schrödinger theory the splitting is proportional to the electron density at one point, the nucleus. In a heavy atom this cannot be the whole account: close to a nucleus of large charge Z the electron moves at a good fraction of the speed of light, and for a point nucleus the Dirac density at the origin is infinite. Two questions follow. What replaces the density at the nucleus, and by what factor does the splitting grow?

The electron is taken to move in a central potential V(r), either the bare nuclear attraction or a mean field such as a local Kohn–Sham potential. The nucleus is a fixed point charge with a point magnetic moment, and its moment is treated to first order.

## 2. Conventions and radial equations

Atomic units are used. The fine-structure constant is α, the speed of light is c = 1/α, and the electron has charge −1. The energy E includes the rest energy c². The Dirac Hamiltonian is

H = c a·p + βc² + V(r),

where the three matrices a_k have the Pauli matrices σ_k in their off-diagonal blocks. With r̂ the radial unit vector and σ_r = σ·r̂, an s state (κ = −1) has the upper and lower spinors

u = (P/r) χ,  l = −i (Q/r) σ_r χ,  (1)

where χ is a constant two-component spin state s, with s†s = 1, divided by √(4π). Since σ_r² = 1, normalization reads ∫(P²+Q²)dr = 1.

The eigenvalue equation couples the two spinors:

c σ·p u = (E + c² − V) l,
c σ·p l = (E − c² − V) u.

For a function f(r), σ·p fχ = −iσ_r f′χ. With f = P/r, the first equation becomes c(P/r)′ = (E+c²−V)Q/r. For the second, put g = Q/r and write gσ_r = hσ·r with h = g/r. Then

σ·∇(hσ·r) = rh′ + 3h = g′ + 2g/r = (Q′ + Q/r)/r.

The 3h arises from σ_x²+σ_y²+σ_z² = 3. The two factors −i, one from p and one from l, multiply to −1. With W = E − V the radial equations are therefore

P′ = P/r + (W + c²)Q/c,
Q′ = −Q/r − (W − c²)P/c.  (2)

## 3. Coupling to the nuclear moment

The vector potential of a point moment μ is (μ₀/4π) μ×r/r³. In atomic units 1/(4πε₀) = 1, and μ₀ε₀ = 1/c², so μ₀/4π = α². For charge −1 the momentum p is replaced by p + A. The extra term in the Hamiltonian is c a·A, and since cα² = α,

H′ = α a·(μ×r)/r³ = α μ·(r×a)/r³.  (3)

The last form is a cyclic exchange in the triple product. The moment is μ = g_I μ_N I, with I the nuclear spin and μ_N = 1/(2m_p) the nuclear magneton, m_p being the proton mass in electron masses.

## 4. The angular integral

The matrices a connect upper and lower spinors, so the matrix element of r̂×a has two terms, u†(r̂×σ)l and its Hermitian conjugate. The first is

−i (PQ/r²) χ†(r̂×σ)σ_r χ.

The product rule σ_jσ_m = δ_jm + iε_jml σ_l gives

(r̂×σ)σ_r = r̂×r̂ + i r̂×(r̂×σ) = i(r̂σ_r − σ).

The factors −i and i multiply to 1, and the first term is (PQ/r²)χ†(r̂σ_r − σ)χ. The conjugate term is equal to it. Averaged over directions, the product of two components of r̂ is δ_ij/3, so r̂σ_r becomes σ/3 and the bracket becomes −2σ/3. The two terms together give −(4/3)σ.

The remaining radial factors are 1/r² from r/r³, 1/r² from the two spinors, and r² from the volume element. The integral left over is

C = ∫₀^∞ PQ/r² dr.  (4)

Within the two spin states the first-order operator is −(4/3)αC μ·σ. The total electronic angular momentum acts there as J = σ/2, so the energy operator is A I·J with

A = −(8/3) α g_I μ_N C.  (5)

The integral C is negative for the states treated here, so a positive g_I gives a positive A. The product PQ measures the current that circulates around the spin axis, and 1/r² weights this current by the magnetic field it produces at the nucleus.

## 5. The Schrödinger limit

If |E − c² − V| is small compared with 2c² wherever the integral matters, then W + c² ≈ 2c², and the first of equations (2) gives

Q = (α/2)(P′ − P/r).

The integrand becomes a total derivative:

PQ/r² = (α/2)(PP′/r² − P²/r³) = (α/4) d/dr (P²/r²).

The upper limit contributes nothing. At the lower limit (P/r)² = 4π|ψ(0)|², hence

C = −πα|ψ(0)|²,  A = (8π/3) α² g_I μ_N |ψ(0)|².  (6)

This is the Fermi contact term. For the 1s state of charge Z, P = 2Z^(3/2) r exp(−Zr), so |ψ(0)|² = Z³/π and C = −αZ³.

The approximation must fail close enough to a point nucleus, since Z/r reaches 2c² at r = Zα²/2. The Dirac equation is then needed in full.

## 6. The 1s state

Take V = −Z/r and write ζ = Zα. Then

W/c = cE/c² + ζ/r.

Try P = B r^γ exp(−λr) and Q = qP. Inserting these into (2) and comparing the terms in 1/r gives

γ − 1 = qζ,  q(γ + 1) = −ζ.

Multiplying the first by γ + 1 and using the second, γ² − 1 = −ζ², so

γ = √(1 − ζ²),  q = −ζ/(1 + γ).

The positive root is taken because the negative one gives a density r^(−2γ) at the origin, which cannot be normalized when γ > 1/2, the range treated here. The terms without 1/r give

−λ = q(E + c²)/c,  qλ = (E − c²)/c.

Eliminating λ gives E(1+q²) = c²(1−q²). Since ζ² = (1−γ)(1+γ), we have q² = (1−γ)/(1+γ), hence 1+q² = 2/(1+γ) and 1−q² = 2γ/(1+γ). Therefore E = γc² and λ = Z.

The norm and the hyperfine integral are gamma functions:

1 = B²(1+q²) Γ(2γ+1)/(2Z)^(2γ+1),
C = B²q Γ(2γ−1)/(2Z)^(2γ−1).

The second integral exists if 2γ > 1. Dividing, with q/(1+q²) = −ζ/2 and Γ(2γ+1) = 2γ(2γ−1)Γ(2γ−1),

C = −(ζ/2) · 4Z²/[2γ(2γ−1)] = −αZ³/[γ(2γ−1)].

The ratio to the Schrödinger value −αZ³ is

F_1s = 1/[γ(2γ−1)].  (7)

## 7. Energies of all ns states

The valence factor will be obtained from highly excited hydrogenic states, so the integral is needed for every n. First come the energies. Let ε = E/c² and λ = c√(1−ε²), and expand

P = r^γ exp(−λr) Σ p_k r^k,  Q = r^γ exp(−λr) Σ q_k r^k.

Equations (2) give, for k ≥ 1,

(γ+k−1)p_k − ζq_k = λp_(k−1) + c(1+ε)q_(k−1),
(γ+k+1)q_k + ζp_k = λq_(k−1) + c(1−ε)p_(k−1).

With τ = √[(1−ε)/(1+ε)], λ = cτ(1+ε) and c(1−ε) = cτ²(1+ε). The right-hand sides are then c(1+ε)(τp_(k−1)+q_(k−1)) and τ times the same quantity. Hence the second left-hand side equals τ times the first.

For large k, adding τ times the first equation to the second gives k(τp_k+q_k) ≈ 2λ(τp_(k−1)+q_(k−1)). An unending series thus grows as exp(2λr) and cannot be normalized. The series must end at some k = n_r, which requires q = −τp there. Put ν = n_r + γ. The relation between the left-hand sides at k = n_r reads

−τ(ν+1) + ζ = τ(ν−1) + ζτ²,

so ζ(1−τ²) = 2τν. Since 2τ/(1−τ²) = √(1−ε²)/ε, this means √(1−ε²)/ε = ζ/ν, or

ε = ν/N,  N² = ν² + ζ² = n_r² + 2n_rγ + 1.  (8)

For n_r = 0 the 1s result ε = γ returns. The usual quantum number is n = n_r + 1, and N tends to n as α → 0.

## 8. The hyperfine integral of all ns states

The integral follows from relations between moments. Denote by A_s, B_s and C_s the integrals of r^s times P²+Q², P²−Q² and PQ. The wanted integral is C = C_(−2). From (2),

(P²+Q²)′ = (2/r)(P²−Q²) + 4cPQ,
(P²−Q²)′ = (2/r)(P²+Q²) + 4(W/c)PQ,
(PQ)′ = −(W/c)(P²−Q²) + c(P²+Q²).

Multiply by r^s, insert W/c = cε + ζ/r, and integrate the left side by parts. The boundary terms vanish if 2γ+s > 0, and

−sA_(s−1) = 2B_(s−1) + 4cC_s,  (9a)
−sB_(s−1) = 2A_(s−1) + 4cεC_s + 4ζC_(s−1),  (9b)
−sC_(s−1) = −cεB_s − ζB_(s−1) + cA_s.  (9c)

For s = 0, with A_0 = 1, (9a) gives C_0 = −B_(−1)/(2c), and (9c) gives ζB_(−1) = c(1−εB_0). For s = 1, subtract ε times (9a) from (9b):

ε − B_0 = 2 − 2εB_0 + 4ζC_0.

The last term is −2ζB_(−1)/c = −2(1−εB_0), so the right side vanishes and B_0 = ε. With 1−ε² = ζ²/N²,

B_(−1) = cζ/N².

The moment A_(−1) is the mean of 1/r. By the Hellmann–Feynman theorem it equals −dE/dZ = −c dε/dζ. (The boundary term of that theorem at the origin is cP² times the Z derivative of Q/P; it behaves as r^(2γ) and vanishes.) From (8),

dε = (ζ²dν − νζdζ)/N³.  (10)

With dν/dζ = dγ/dζ = −ζ/γ this gives

A_(−1) = cζ(νγ + ζ²)/(γN³).

The combination G = A_(−1) − εB_(−1) is then

G = cζ(νγ+ζ²)/(γN³) − cζν/N³ = cζ³/(γN³).

Relation (9b) at s = 0 contains 4cεC_0 = −2εB_(−1), so 4ζC_(−1) = −2G.

Now set s = −1, which requires 2γ > 1. The three relations are

A_(−2) = 2B_(−2) + 4cC_(−1),
B_(−2) = 2A_(−2) + 4cεC_(−1) + 4ζC,
C = cG − ζB_(−2).

Inserting the first into the second gives −3B_(−2) = 4c(2+ε)C_(−1) + 4ζC. Multiply the third by −3 and use this:

−3C = −3cG − 4cζ(2+ε)C_(−1) − 4ζ²C
  = −3cG + 2cG(2+ε) − 4ζ²C.

Hence (4ζ²−3)C = cG(1+2ε). Since 4ζ²−3 = 1−4γ² and c²ζ³ = αZ³,

C = −αZ³(1+2ε)/[N³γ(4γ²−1)].  (11)

For 1s, N = 1 and ε = γ. Then (1+2γ)/(4γ²−1) = 1/(2γ−1), and (7) is recovered. As α → 0 at fixed n, (11) divided by α gives −Z³/n³, the Schrödinger value for every ns state.

# Second half: valence electrons, limits and numbers

## 9. Symbols and results carried over

The large and small radial functions of an s state are P and Q, normalized by ∫(P²+Q²)dr = 1. The energy E includes the rest energy c², W = E − V, ζ = Zα and γ = √(1−ζ²). The hyperfine constant is A = −(8/3)αg_Iμ_N C, with C = ∫PQ/r² dr. For hydrogenic states, ν = n−1+γ, N² = ν²+ζ², ε = E/c² = ν/N, and

C = −αZ³(1+2ε)/[N³γ(4γ²−1)].

The Schrödinger value is −αZ³/n³. The radial equations are

P′ = P/r + w₊Q,  Q′ = −Q/r − w₋P,

with the abbreviations w₊ = (W+c²)/c and w₋ = (W−c²)/c.

## 10. Level density in place of n

A valence electron in a many-electron atom does not have a hydrogenic energy, so a formula containing N cannot be applied to it directly. The spacing of levels is a more useful variable. Treat n as continuous in the hydrogenic energy. At fixed ζ, equation (10) gives dε/dν = ζ²/N³, and therefore

dE/dn = c²ζ²/N³ = Z²/N³.

The hyperfine integral becomes

C = −αZ (dE/dn) (1+2ε)/[γ(4γ²−1)].  (12)

In Schrödinger theory dE/dn = Z²/n³ and C = −αZ dE/dn, with no further factor. For highly excited states ε tends to 1. The ratio of the two integrals at equal dE/dn then tends to

F_val = 3/[γ(4γ²−1)].  (13)

It remains to show why this factor also applies when the outer part of the potential is not Coulombic.

## 11. Amplitude of the outer wave

Outside the innermost region, let the local momentum p vary slowly over one wavelength, with pr large. It is defined by p² = w₊w₋. To leading order the radial equations are solved by

P = K√(w₊/p) sin φ,  Q = K√(p/w₊) cos φ,  φ′ = p.

To check this, differentiate only the phase: P′ = K√(w₊p) cos φ = w₊Q, and Q′ = −K√(p/w₊) p sin φ = −w₋P, because w₋ = p²/w₊. The terms P/r and Q/r are smaller by a factor of order 1/(pr).

The amplitude K is constant. For any two solutions at the same energy, the radial equations give

(P₁Q₂ − Q₁P₂)′ = 0,

since the terms in 1/r, w₊ and w₋ cancel in pairs. Take the solution above and the one with φ shifted by π/2, which has the same slowly varying amplitude. For this pair P₁Q₂ − Q₁P₂ = −K²(sin²φ+cos²φ) = −K², which must not change with r.

Now fix K by normalization. Averaged over the oscillations,

P² + Q² → (K²/2)(w₊/p + p/w₊) = (K²/2)(w₊+w₋)/p = K²W/(cp).

The classical relation W² = c²p² + c⁴ gives the velocity v = dE/dp = c²p/W, so the average density is K²c/v. The density is large where the electron is slow. If the innermost region holds a negligible part of the norm,

1 = K²c ∫dr/v.

The bound-state condition is that the total phase ∫p dr equals π times n plus a nearly constant offset. The phase is counted from a fixed small radius, because p ≈ ζ/r near a point nucleus makes the integral from the origin diverge; the choice of this radius shifts the offset by an amount that hardly depends on energy, and ∫dr/v converges at the origin. Differentiating with respect to energy, with dp/dE = 1/v,

dn/dE = (1/π)∫dr/v.  (14)

The two results together give

K² = (dE/dn)/(πc).  (15)

The integral of dr/v from the nucleus to the outer turning point is half the radial period. Thus dE/dn is 2π divided by the period: it measures how often the electron returns to the nucleus.

## 12. From the outer wave to the nucleus

Close to the nucleus the other electrons contribute a nearly constant repulsion V₀, provided their potential is finite and smooth there:

V(r) ≈ −Z/r + V₀.

The solution that is regular at the nucleus is fixed up to a factor by Z and by the local energy E − V₀. Suppose this form of V holds out to radii where the semiclassical wave of section 11 has set in. Suppose also that the hyperfine integral is complete at such radii. In the Schrödinger form the part beyond r is −(α/4)P(r)²/r², which falls off rapidly. Then C/K² depends on Z and the local energy alone. Here K is the amplitude just outside the inner region, and the ratio does not depend on what the potential does farther out. This K equals the value (15) only if the momentum varies slowly enough for K to stay constant through the whole screening region and out to the radii that hold the norm.

That ratio can be taken from the hydrogenic atom, where both C and K are known. Dividing (12) by (15),

C/K² = −πZ(1+2ε)/[γ(4γ²−1)].

For the valence electron ε is replaced by the local value

ε_loc = 1 + (E − c² − V₀)/c².

Multiplying by K² from (15) for the actual atom gives

C = −αZ (dE/dn) (1+2ε_loc)/[γ(4γ²−1)].  (16)

When V₀ and the binding energy are small compared with c², ε_loc ≈ 1 and the factor becomes F_val. The hydrogenic formula supplies the ratio at discrete energies; between them (16) uses it as a smooth interpolation. This step, and the semiclassical amplitude, make (16) an approximation.

The same argument in Schrödinger theory gives C = −αZ dE/dn, or |ψ(0)|² = (Z/π) dE/dn. Where the conditions behind (16) hold for both the Dirac and the Schrödinger level, and ε_loc ≈ 1, the full relativistic change for a given valence level is therefore approximately a product:

C_Dirac/C_Schr ≈ F_val × (dE/dn)_Dirac/(dE/dn)_Schr.  (17)

The first factor describes the wave near the nucleus for a given outer amplitude. The second describes the change of that amplitude. The factor F_val is thus not the enhancement of a level with given n, unless dE/dn happens to be unchanged.

## 13. Light atoms, and states of equal n

For small ζ, γ ≈ 1 − ζ²/2. In F_1s, 2γ−1 ≈ 1−ζ², so

F_1s ≈ 1 + (1/2 + 1)ζ² = 1 + (3/2)ζ².

In F_val, 4γ²−1 = 3−4ζ² = 3(1−4ζ²/3), so

F_val ≈ 1 + (1/2 + 4/3)ζ² = 1 + (11/6)ζ².

For hydrogenic levels compared at equal n, the ratio of (11) to −αZ³/n³ is

F_n = (n/N)³(1+2ε)/[γ(4γ²−1)].  (18)

For 2s, N² = 2(1+γ), so ε = (1+γ)/N = N/2 and N ≈ 2(1−ζ²/8). The cube contributes 3ζ²/8. The factor 1+2ε ≈ 3(1−ζ²/12) contributes −ζ²/12. Together with 11/6 the coefficient of ζ² is 17/8.

The 2s coefficient exceeds the valence coefficient because relativity also raises dE/dn at fixed n. For large n, N ≈ n−(1−γ), so n/N tends to 1 and F_n tends to F_val.

The factors for several charges are:

Z = 30: F_1s = 1.077, F_2 = 1.111, F_val = 1.095
Z = 55: F_1s = 1.312, F_2 = 1.462, F_val = 1.390
Z = 80: F_1s = 1.974, F_2 = 2.534, F_val = 2.258
Z = 100: F_1s = 3.980, F_2 = 6.171, F_val = 5.044

## 14. Where the formulas fail

Near a point nucleus PQ/r² behaves as r^(2γ−2). Its integral diverges when γ falls to 1/2, that is at ζ = √3/2 or Z = 118.7. Both enhancement factors become infinite there. The divergence belongs to the point nucleus. A nucleus of finite size has a finite potential, and its magnetization is spread out, so neither singularity remains.

The finite size matters well before that charge. For the hydrogenic 1s state at Z = 80, 10.0 % of the point-nucleus integral comes from radii below 7 fm, a round value of nuclear size. With γ = 1 the same region gives 2.1 %. These figures are not finite-size corrections, which require a new solution with a chosen charge and magnetization distribution. They show the scale of what is at stake.

Equation (16) has further conditions. The inner Coulomb region must overlap the semiclassical region, the semiclassical amplitude K must stay constant from there out to the valence region, and the electron must move in one fixed mean field. The accuracy therefore depends on the shape of the screening. The smooth model of section 16 obeys (16) to better than 1 % when dE/dn includes the level-to-level change of the offset described there, and to 2 % with the classical period alone, whereas for Z = 80 and V = −[1 + 79 exp(−3r)]/r, a screening that ends more abruptly, the ratio −C/(αZ dE/dn) of the 6s and 7s levels is about 2.8 against 2.24 from (16). The Schrödinger ratio for this potential is about 1.2 instead of 1, so the failure is not a relativistic one. The deviation can also have the other sign: with exp(−2r) in place of exp(−3r) the Dirac 8s ratio is about 1.9, and the enhancement of that level is 15 % below the product (17). Polarization of the core electrons by the valence spin lies outside this description, as do radiative corrections and the motion of the nucleus.

## 15. Worked example: a hydrogenic ion with Z = 80

Here ζ = 80/137.036 = 0.58379 and γ = 0.81191. The 1s factor is

F_1s = 1/(0.81191 × 0.62381) = 1.974.

The denominator common to the other factors is γ(4γ²−1) = 0.81191 × 1.63677 = 1.3289, so

F_val = 3/1.3289 = 2.258.

The 1s factor is 13 % smaller than the valence factor, relative to the latter. For the hydrogenic 2s state, N = 1.90363 and ε = 0.95182. Equation (18) gives

F_2 = (2/1.90363)³ × 2.90364/1.3289 = 2.534.

Direct numerical integration of the radial equations gives the same values for 1s and 2s. For 3s it gives 2.538, slightly more than for 2s, while (18) gives 2.439 for 6s. The enhancement at equal n is therefore not monotonic. From 2s to 3s the cube (n/N)³ falls from 1.160 to 1.140, but 1+2ε rises from 2.904 to 2.958, and the rise slightly outweighs the fall.

The size of the coupling follows from (5). For the 1s state in Schrödinger theory

A/g_I = (8/3)α²μ_N Z³,

with μ_N = 2.7231×10⁻⁴ atomic units. This is 0.0198 hartree, or 0.539 eV. The Dirac value is 1.974 times larger, 1.064 eV. For hydrogen itself, with the proton g factor, the same formula gives A = 1421 MHz. For I = J = 1/2 the product I·J takes the values 1/4 and −3/4, so the splitting equals A. The measured splitting is roughly 1.4 GHz, which confirms the scale of the prefactor.

## 16. Worked example: a 6s electron in a screened field

To test the valence factor away from the hydrogenic atom, take Z = 80 and the model potential

V(r) = −[1 + 79/(1+br)²]/r,  b = 2.6 per bohr.

It tends to −80/r at the nucleus and to −1/r far outside. Since (1+br)⁻² ≈ 1−2br for small r, the constant near the nucleus is

V₀ = 2 × 2.6 × 79 = 410.8 hartree.

The same potential is used in the Dirac and Schrödinger equations, so the example contains no self-consistent change of screening.

The level density starts from the classical integral (14). The offset between n and ∫p dr/π changes a little from level to level, and this change is taken from the neighbouring levels. If δ(n) is the offset, then n = ∫p dr/π + δ(n). Differentiating with respect to n,

dE/dn = (1 − dδ/dn)/[(1/π)∫dr/v].

For the Dirac 6s level this raises dE/dn from 1.697 to 1.722 hartree, a change of 1.5 % relative to the value from the period alone.

The 6s results, with energies measured from the rest energy, are:

Schrödinger: energy −0.693 hartree, dE/dn = 1.271 hartree, −C/(αZ dE/dn) = 1.003
Dirac: energy −0.913 hartree, dE/dn = 1.722 hartree, −C/(αZ dE/dn) = 2.229

The Schrödinger ratio should be 1 and is, to 0.3 %. For the Dirac level the local energy is

ε_loc = 1 − (0.913 + 410.8)/137.036² = 0.9781.

Equation (16) then predicts the ratio

2.2575 × (1 + 2×0.9781)/3 = 2.2245.

The computed 2.229 differs from it by 0.2 %, and from the threshold factor 2.258 by 1.2 %, each relative to the predicted number. The 7s and 8s levels give 2.225 and 2.221. Here dδ/dn is the central difference over the two neighbouring levels; a five-point difference of the offset shifts dE/dn, and with it these ratios, by up to 0.15 %, so differences of one or two tenths of a per cent are not significant. The agreement relies on the offset term: with dE/dn from the period alone the ratios are 2.262, 2.248 and 2.227, up to 1.7 % above (16). It also relies on starting from the classical period: a plain central difference of the effective quantum number (−2E)^(−1/2), with E measured from the rest energy, is much cruder for these low levels and gives 2.26, 2.37 and 2.23 for 6s, 7s and 8s. The factor thus hardly changes along the series, although dE/dn falls from 1.722 to 0.052 hartree.

One assumption of section 12, that the hyperfine integral is complete well inside the screening length, can be seen directly. From r = 0.039 bohr outward, the running hyperfine integral of the Dirac 6s state stays within 1 % of its final value. This radius is about 3/Z and is ten times smaller than the screening length 1/b = 0.385 bohr. It encloses only 0.03 % of the norm. The hyperfine integral is settled close to the nucleus, while the normalization is settled far outside. The other assumption, that the semiclassical wave has set in within the Coulomb region, is not shown by these numbers: pr is only about 2 at this radius, and the only support for it is the agreement of the ratios above, obtained for this one potential.

The hyperfine constant per unit g_I rises from 25.96 GHz in Schrödinger theory to 78.13 GHz in Dirac theory, a total enhancement of 3.010. Its two parts are

near the nucleus: 2.2293/1.0030 = 2.223,
level density: 1.7219/1.2715 = 1.354,

and 2.223 × 1.354 = 3.010. In this model F_val alone would understate the enhancement of the 6s level by a quarter. The missing part comes from the outer wave: the Dirac electron is more tightly bound, its radial period is shorter, and it returns to the nucleus more often. The numerical check contains the remaining values.

Calculated quantities

```
inverse fine-structure constant: 137.035999
angular factor A/(alpha g_I mu_N C): -2.666667
nuclear magneton: 2.723085e-04 a.u.
Z = 80: Z alpha = 0.583788, gamma = 0.811906
hydrogenic 1s: energy -3532.192 hartree, N 1.00000, eps 0.81191
  enhancement: integrated 1.974425, formula 1.974425
hydrogenic 2s: energy -904.848 hartree, N 1.90363, eps 0.95182
  enhancement: integrated 2.533908, formula 2.533908
hydrogenic 3s: energy -392.084 hartree, N 2.87187, eps 0.97912
  enhancement: integrated 2.537535, formula 2.537535
valence factor 3/[gamma(4 gamma^2-1)]: 2.257507
coefficients of (Z alpha)^2 for 1s, 2s, valence: 3/2 17/8 11/6
Z, enhancement of 1s, 2s, 6s hydrogenic, valence factor:
    1 1.00008 1.00011 1.00011 1.00010
   30 1.07712 1.11052 1.10549 1.09482
   55 1.31250 1.46195 1.43840 1.39043
   80 1.97442 2.53391 2.43857 2.25751
  100 3.98021 6.17053 5.75816 5.04365
Z at which gamma = 1/2: 118.68
1s integral inside 7 fm, Z = 80: Dirac 9.99 %, gamma = 1: 2.09 %
hydrogen 1s A (infinite mass, g_e = 2): 1421.3 MHz
Z = 80 ion 1s A/g_I: Schroedinger 0.5387 eV, Dirac 1.0637 eV
screened model: b = 2.6 per bohr, V0 = 410.8 hartree
Schroedinger: n, energy, dE/dn from period alone, dE/dn (hartree), -C/(alpha Z dE/dn)
  6 -0.692595 1.253270 1.271455 1.0030
  7 -0.150550 0.174830 0.176441 0.9990
  8 -0.060209 0.043583 0.043670 0.9989
Dirac: n, energy, dE/dn from period alone, dE/dn (hartree), -C/(alpha Z dE/dn)
  6 -0.912870 1.697226 1.721900 2.2293
  7 -0.180349 0.227023 0.229385 2.2251
  8 -0.067239 0.051650 0.051788 2.2214
6s local eps: 0.97808, factor with it: 2.2245
6s integral within 1 % of its value beyond r = 0.0386 bohr
6s norm inside that radius: 2.83e-04
6s A/g_I: Schroedinger 25.957 GHz, Dirac 78.133 GHz
6s total enhancement: 3.0101
  near-nucleus part: 2.2227
  level-density part: 1.3543
```
